# Exponential Decay of Heat Current in a Pinned Random-Mass Harmonic Chain: a program that tests the result

```python
"""
Result under test: in a harmonic chain with random masses, equal on-site springs
turn the slow decay of the heat current with length into an exponential decay.
Units: mean mass m = 1, bond spring k = 1. Frequency: sqrt(k/m); friction:
sqrt(k m); current: k_B * (temperature difference) * sqrt(k/m).
Symbols: DELTA = relative mass deviation (masses 1 +/- DELTA, equal odds),
PIN = on-site spring / bond spring, FRICTION = bath friction on each end site,
growth rate (Lyapunov exponent) = mean growth of log amplitude per site.
"""
import itertools
import numpy as np
from scipy.linalg import solve_continuous_lyapunov, eigh_tridiagonal
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)
DELTA, PIN, FRICTION = 0.2, 1.0, 0.05
M_MAX, M_MIN = 1 + DELTA, 1 - DELTA
NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def draw_masses(count):
    return 1 + DELTA * (2 * rng.integers(0, 2, count) - 1)


def stiffness(size, pin):
    matrix = (2 + pin) * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
    matrix[0, 0] -= 1
    matrix[-1, -1] -= 1
    return matrix


def transmission(freq, masses, pin, friction=FRICTION):
    """Transmission from the site recurrence with bath boundary conditions."""
    freq = np.asarray(freq, dtype=float)
    square = freq**2
    beta = friction * freq
    previous = 1 + 1j * beta
    current = np.ones_like(previous)
    for mass in masses:
        current, previous = (2 + pin - mass * square) * current - previous, current
    force = current - (1 + 1j * beta) * previous
    return 4 * beta**2 / np.abs(force)**2


def current_from_spectrum(masses, pin, top, points):
    step = top / points
    freq = (np.arange(points) + 0.5) * step
    return transmission(freq, masses, pin).sum() * step / (2 * np.pi)


def current_from_covariance(masses, pin):
    """Stationary Langevin covariance; left bath at temperature 1, right at 0."""
    size = len(masses)
    damping = np.zeros(size)
    damping[0] = damping[-1] = FRICTION
    drift = np.block([[np.zeros((size, size)), np.eye(size)],
                      [-stiffness(size, pin) / masses[:, None],
                       -np.diag(damping / masses)]])
    noise = np.zeros((2 * size, 2 * size))
    noise[size, size] = 2 * FRICTION / masses[0]**2
    covariance = solve_continuous_lyapunov(drift, -noise)
    return FRICTION * (1 / masses[0] - covariance[size, size])


def modes_and_damping(masses, pin, friction):
    """Undamped mode frequencies and first-order damping by each bath."""
    diagonal = np.full(len(masses), 2.0 + pin)
    diagonal[0] -= 1
    diagonal[-1] -= 1
    squares, modes = eigh_tridiagonal(diagonal / masses,
                                      -1 / np.sqrt(masses[:-1] * masses[1:]))
    freqs = np.sqrt(np.maximum(squares, 0))
    if pin == 0:
        freqs[0] = 0.0  # uniform translation
    return (freqs, friction * modes[0]**2 / masses[0],
            friction * modes[-1]**2 / masses[-1])


def current_from_modes(masses, pin, friction):
    """Isolated-resonance estimate: each mode exchanges heat separately."""
    _, left, right = modes_and_damping(masses, pin, friction)
    return np.sum(left * right / (left + right + 1e-300))


def current_from_resonances(masses, pin, friction=FRICTION):
    """Full transmission integral; modes only decide where the points lie."""
    freqs, left, right = modes_and_damping(masses, pin, friction)
    width = np.maximum((left + right) / 2, 1e-10 * friction)
    middle = (freqs[1:] + freqs[:-1]) / 2
    edges = np.concatenate(([0.0], middle, [freqs[-1] + 0.5]))
    low = np.arcsinh((edges[:-1] - freqs) / width)
    high = np.arcsinh((edges[1:] - freqs) / width)
    half = (high - low) / 2
    stretched = ((high + low) / 2)[:, None] + half[:, None] * NODES
    points = freqs[:, None] + width[:, None] * np.sinh(stretched)
    measure = (width * half)[:, None] * np.cosh(stretched) * WEIGHTS
    values = transmission(points.ravel(), masses, pin, friction)
    return np.sum(values * measure.ravel()) / (2 * np.pi)


def growth_rates(freqs, pin, chains, steps=4000, burn=500):
    square = np.asarray(freqs, dtype=float)[:, None]**2
    weight = np.maximum(square, 0.01) / 2
    current = rng.normal(size=(len(freqs), chains))
    previous = rng.normal(size=current.shape)
    total = np.zeros(current.shape)
    for step in range(1, steps + 1):
        factor = 2 + pin - draw_masses(chains) * square
        current, previous = factor * current - previous, current
        if step % 20 == 0:
            norm = np.sqrt((current - previous)**2
                           + weight * (current**2 + previous**2))
            if step > burn:
                total += np.log(norm)
            current = current / norm
            previous = previous / norm
    return total.mean(axis=1) / (steps - burn)


def weak_rate(freq, pin):
    cosine = 1 + (pin - freq**2) / 2
    return DELTA**2 * freq**4 / (8 * (1 - cosine**2))


def transfer_product(freq, masses, pin):
    product = np.eye(2)
    for mass in masses:
        product = np.array([[2 + pin - mass * freq**2, -1.0], [1.0, 0.0]]) @ product
    return product


def inverse_growth(product, points=4000):
    theta = np.arange(points) * np.pi / points
    vectors = product @ np.array([np.cos(theta), np.sin(theta)])
    return np.mean(1 / np.hypot(vectors[0], vectors[1]))


def averaged_inverse_growth(freq, pin, steps, points=4000):
    """Exact mass average, by repeated action of the one-site operator."""
    theta = np.arange(points) * np.pi / points
    maps = []
    for mass in (M_MIN, M_MAX):
        first = (2 + pin - mass * freq**2) * np.cos(theta) - np.sin(theta)
        second = np.cos(theta)
        maps.append((np.hypot(first, second), np.arctan2(second, first) % np.pi))
    function = np.ones(points)
    history = [1.0]
    for _ in range(steps):
        function = sum(np.interp(angle, theta, function, period=np.pi) / length
                       for length, angle in maps) / 2
        history.append(function.mean())
    return np.array(history)


print(f"mass deviation DELTA = {DELTA:.2f} (relative)")
print(f"pinning ratio PIN = {PIN:.2f} (on-site spring / bond spring)")
print(f"bath friction = {FRICTION:.3f} sqrt(k m)")

# Frequency integral against the stationary Langevin covariance.
short_chain = draw_masses(8)
j_spectrum = current_from_spectrum(short_chain, PIN, 4.0, 200000)
j_covariance = current_from_covariance(short_chain, PIN)
assert abs(j_spectrum / j_covariance - 1) < 1e-6
print(f"8 sites, current from frequency integral = {j_spectrum:.8f}")
print(f"8 sites, current from covariance = {j_covariance:.8f}")

# Norm formula against the inverse dynamical matrix, and the resulting bound.
largest_error, largest_bound_ratio = 0.0, 0.0
for freq in (0.8, 1.1, 1.3, 1.7, 2.1):
    masses = draw_masses(30)
    beta = FRICTION * freq
    dynamic = stiffness(30, PIN).astype(complex) - np.diag(masses * freq**2)
    dynamic[0, 0] -= 1j * beta
    dynamic[-1, -1] -= 1j * beta
    green = np.linalg.inv(dynamic)[0, -1]
    direct = 4 * beta**2 * abs(green)**2
    product = transfer_product(freq, masses, PIN)
    entry = np.array([[1.0, 0.0], [1.0, beta]])
    leave = np.array([[1.0, beta], [1.0, 0.0]])
    reduced = np.linalg.solve(leave, product @ entry)
    formula = 4 / (np.sum(reduced**2) + 2)
    largest_error = max(largest_error, abs(formula / direct - 1))
    bound = 2 * (2 + beta**2) / beta * inverse_growth(product, 20000)
    largest_bound_ratio = max(largest_bound_ratio, direct / bound)
assert largest_error < 1e-7
assert largest_bound_ratio <= 1
print(f"norm formula, largest relative error = {largest_error:.1e}")
print(f"largest transmission / upper bound = {largest_bound_ratio:.4f}")

# The projective map preserves the L2 norm of a non-constant function.
theta = np.arange(20000) * np.pi / 20000
matrix = transfer_product(1.3, [M_MAX], PIN)
image = matrix @ np.array([np.cos(theta), np.sin(theta)])
length, angle = np.hypot(*image), np.arctan2(image[1], image[0])
norm_before = np.mean((2 + np.cos(2 * theta))**2)
norm_after = np.mean((2 + np.cos(2 * angle))**2 / length**2)
assert abs(norm_after / norm_before - 1) < 1e-10

# Deterministic bounds below and above the vibrational band.
low = np.sqrt(PIN / (2 * M_MAX))
high = np.sqrt((5 + PIN) / M_MIN)
for _ in range(20):
    masses = draw_masses(20)
    low_bound = 4 * (FRICTION * low)**2 / (PIN / 2 * (1 + PIN / 2)**19)**2
    high_bound = (FRICTION * high)**2 * 2.0**(-38)
    assert transmission(low, masses, PIN) <= low_bound
    assert transmission(high, masses, PIN) <= high_bound
print(f"low-frequency bound applies up to {low:.4f} sqrt(k/m)")
print(f"high-frequency bound applies from {high:.4f} sqrt(k/m)")

# Lower bound that survives for every unpinned chain.
scaled = 0.6
assert FRICTION * scaled + M_MAX * scaled**2 <= 0.5
floor = 1 / (2 + M_MAX * scaled / FRICTION)**2
for size in (50, 200, 800):
    for _ in range(5):
        masses = draw_masses(size)
        for part in (0.1, 0.5, 1.0):
            freq = part * scaled / size
            local_floor = 1 / (2 + size * M_MAX * freq / FRICTION)**2
            assert transmission(freq, masses, 0.0) >= local_floor
print(f"unpinned: transmission floor for freq*N <= {scaled:.1f} is {floor:.5f}")
print(f"unpinned: N * current is at least {scaled * floor / (2 * np.pi):.3e}")

# Closed minimum of the weak-disorder rate against numerical minimization.
for ratio in (0.2, 1.0, 3.0):
    found = minimize_scalar(lambda f: weak_rate(f, ratio), method="bounded",
                            bounds=(np.sqrt(ratio) + 1e-4, np.sqrt(ratio + 4) - 1e-4),
                            options={"xatol": 1e-9})
    assert abs(found.fun / (DELTA**2 * ratio * (ratio + 4) / 8) - 1) < 1e-6
best_freq = np.sqrt(PIN + 2 * PIN / (PIN + 2))
minimum_rate = DELTA**2 * PIN * (PIN + 4) / 8

frequencies = np.array([0.0, 0.5, 0.9, 1.1, best_freq, 1.6, 2.0, 2.2, 3.0])
measured = growth_rates(frequencies, PIN, 400)
assert abs(measured[0] - np.arccosh(1 + PIN / 2)) < 1e-8
assert np.argmin(measured) == 4
# The closed rate is second order in disorder; higher orders are a few per cent.
assert abs(measured[4] / minimum_rate - 1) < 0.10
for freq, rate in zip(frequencies, measured):
    print(f"pinned growth rate at freq {freq:.4f} = {rate:.5f} per site")
print(f"weak-disorder minimum rate = {minimum_rate:.5f} per site")
print(f"corresponding localization length = {1 / minimum_rate:.1f} sites")

free_frequencies = np.array([0.2, 0.4])
free_rates = growth_rates(free_frequencies, 0.0, 8000)
for freq, rate in zip(free_frequencies, free_rates):
    assert abs(rate / weak_rate(freq, 0.0) - 1) < 0.08  # sampling and higher order
    print(f"unpinned growth rate at freq {freq:.1f}: measured {rate:.3e},"
          f" formula {weak_rate(freq, 0.0):.3e} per site")

# Operator average against enumeration of every mass sequence, then its decay.
history = averaged_inverse_growth(best_freq, PIN, 400)
enumerated = np.mean([inverse_growth(transfer_product(best_freq, word, PIN))
                      for word in itertools.product((M_MIN, M_MAX), repeat=8)])
assert abs(history[8] / enumerated - 1) < 1e-4  # linear interpolation error
operator_rate = np.log(history[200] / history[400]) / 200
assert abs(operator_rate / (measured[4] / 2) - 1) < 0.10
print(f"8 sites, averaged inverse growth: operator {history[8]:.6f},"
      f" enumeration {enumerated:.6f}")
print(f"decay of averaged inverse growth = {operator_rate:.5f} per site")
print(f"half the measured minimum growth rate = {measured[4] / 2:.5f} per site")

# Resonance-centred quadrature against covariance and a uniform frequency grid.
test_chains = [draw_masses(60) for _ in range(6)]
error_pinned = max(abs(current_from_resonances(chain, PIN)
                       / current_from_covariance(chain, PIN) - 1)
                   for chain in test_chains)
error_free = max(abs(current_from_resonances(chain, 0.0)
                     / current_from_spectrum(chain, 0.0, 2.6, 240000) - 1)
                 for chain in test_chains[:2])
print(f"60 sites, largest quadrature error: pinned {100 * error_pinned:.4f} %,"
      f" unpinned {100 * error_free:.4f} %")
assert error_pinned < 0.02 and error_free < 0.02

# The isolated-resonance estimate must become right as the friction vanishes.
for friction in (FRICTION, FRICTION / 1000):
    errors = [max(abs(current_from_modes(chain, pin, friction)
                      / current_from_resonances(chain, pin, friction) - 1)
                  for chain in test_chains) for pin in (PIN, 0.0)]
    print(f"largest isolated-resonance error among the test chains at friction {friction:.5f}:"
          f" pinned {100 * errors[0]:.2f} %, unpinned {100 * errors[1]:.2f} %")
assert max(errors) < 0.05

# Pinning without mass disorder leaves ballistic transport.
ordered_short = current_from_covariance(np.ones(20), PIN)
ordered_long = current_from_covariance(np.ones(60), PIN)
assert abs(ordered_long / ordered_short - 1) < 0.02
print(f"ordered pinned current: 20 sites {ordered_short:.6f},"
      f" 60 sites {ordered_long:.6f}")

# Length dependence in random chains.
sizes, samples_pinned, samples_free = (100, 200, 400), 80, 20
log_pinned, log_free = [], []
for size in sizes:
    pinned = [current_from_resonances(draw_masses(size), PIN)
              for _ in range(samples_pinned)]
    free = [current_from_resonances(draw_masses(size), 0.0)
            for _ in range(samples_free)]
    log_pinned.append(np.mean(np.log(pinned)))
    log_free.append(np.mean(np.log(free)))
    print(f"{size} sites, geometric-mean current: pinned"
          f" {np.exp(log_pinned[-1]):.3e}, unpinned {np.exp(log_free[-1]):.3e}")
    print(f"{size} sites, arithmetic-mean pinned current = {np.mean(pinned):.3e}")
drop_pinned, drop_free = -np.diff(log_pinned), -np.diff(log_free)
sample_rate = drop_pinned[1] / (sizes[2] - sizes[1])
print(f"samples per length: pinned {samples_pinned}, unpinned {samples_free}")
print(f"pinned log-current drop per doubling = {drop_pinned[0]:.3f},"
      f" {drop_pinned[1]:.3f}")
print(f"unpinned log-current drop per doubling = {drop_free[0]:.3f},"
      f" {drop_free[1]:.3f}")
print(f"pinned decay rate, 200 to 400 sites = {sample_rate:.5f} per site")
assert drop_pinned[1] > 1.4 * drop_pinned[0]
assert np.all(drop_free < 0.6) and np.all(drop_free > 0)
assert 0.4 * minimum_rate < sample_rate < 1.5 * minimum_rate
print("checks complete")
```

Running it gives:

```
mass deviation DELTA = 0.20 (relative)
pinning ratio PIN = 1.00 (on-site spring / bond spring)
bath friction = 0.050 sqrt(k m)
8 sites, current from frequency integral = 0.01321292
8 sites, current from covariance = 0.01321292
norm formula, largest relative error = 9.1e-15
largest transmission / upper bound = 0.0025
low-frequency bound applies up to 0.6455 sqrt(k/m)
high-frequency bound applies from 2.7386 sqrt(k/m)
unpinned: transmission floor for freq*N <= 0.6 is 0.00372
unpinned: N * current is at least 3.550e-04
pinned growth rate at freq 0.0000 = 0.96242 per site
pinned growth rate at freq 0.5000 = 0.84066 per site
pinned growth rate at freq 0.9000 = 0.41459 per site
pinned growth rate at freq 1.1000 = 0.03568 per site
pinned growth rate at freq 1.2910 = 0.02626 per site
pinned growth rate at freq 1.6000 = 0.03354 per site
pinned growth rate at freq 2.0000 = 0.14051 per site
pinned growth rate at freq 2.2000 = 0.19395 per site
pinned growth rate at freq 3.0000 = 1.70905 per site
weak-disorder minimum rate = 0.02500 per site
corresponding localization length = 40.0 sites
unpinned growth rate at freq 0.2: measured 2.022e-04, formula 2.020e-04 per site
unpinned growth rate at freq 0.4: measured 8.371e-04, formula 8.333e-04 per site
8 sites, averaged inverse growth: operator 0.837097, enumeration 0.837097
decay of averaged inverse growth = 0.01329 per site
half the measured minimum growth rate = 0.01313 per site
60 sites, largest quadrature error: pinned 0.0000 %, unpinned 0.0012 %
largest isolated-resonance error among the test chains at friction 0.05000: pinned 37.94 %, unpinned 3.46 %
largest isolated-resonance error among the test chains at friction 0.00005: pinned 0.00 %, unpinned 0.00 %
ordered pinned current: 20 sites 0.024034, 60 sites 0.023730
100 sites, geometric-mean current: pinned 1.356e-03, unpinned 1.493e-02
100 sites, arithmetic-mean pinned current = 1.499e-03
200 sites, geometric-mean current: pinned 1.546e-04, unpinned 1.257e-02
200 sites, arithmetic-mean pinned current = 1.990e-04
400 sites, geometric-mean current: pinned 2.307e-06, unpinned 9.900e-03
400 sites, arithmetic-mean pinned current = 4.209e-06
samples per length: pinned 80, unpinned 20
pinned log-current drop per doubling = 2.172, 4.204
unpinned log-current drop per doubling = 0.172, 0.239
pinned decay rate, 200 to 400 sites = 0.02102 per site
checks complete
```
